# Counting the Isomers of an Octahedral Complex with Two Unsymmetrical Chelates: verification in Python

```python
# Result under test: an octahedral complex M(AB)2X2 with two identical achiral
# unsymmetrical chelates AB (each spanning a cis edge) and two identical
# monodentate ligands X has 5 geometric isomers and 8 stereoisomers.
# Symbols: A, B = the two donor ends of a chelate; X = monodentate donor;
# a site is a unit vector along +-x, +-y or +-z; an arrangement is the
# unordered pair of chelates, each written (site of A, site of B).
# m = number of enantiomers, sigma = rotational symmetry number,
# T = source temperature, k = Boltzmann constant, h = Planck constant.
import itertools
import math
from collections import Counter, defaultdict
import numpy as np
from scipy import constants
from scipy.optimize import brentq

SITE = {"+x": (1, 0, 0), "-x": (-1, 0, 0), "+y": (0, 1, 0),
        "-y": (0, -1, 0), "+z": (0, 0, 1), "-z": (0, 0, -1)}
SITES = list(SITE.values())


def opposite(p, q):
    return all(u == -v for u, v in zip(p, q))


# ---------- the 48 operations of the octahedron as site maps ----------
def operation_class(matrix):
    det = round(np.linalg.det(matrix))
    proper = det * matrix
    trace = int(np.trace(proper))
    diagonal = np.count_nonzero(proper - np.diag(np.diag(proper))) == 0
    if trace == 3:
        return "E" if det == 1 else "i"
    if trace == 0:
        return "C3" if det == 1 else "S6"
    if trace == 1:
        return "C4" if det == 1 else "S4"
    if diagonal:
        return "C2" if det == 1 else "sigma_h"
    return "C2'" if det == 1 else "sigma_d"


full_group, rotations = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        matrix = np.zeros((3, 3), dtype=int)
        for row in range(3):
            matrix[row, perm[row]] = signs[row]
        site_map = {s: tuple(int(c) for c in matrix @ np.array(s)) for s in SITES}
        entry = (operation_class(matrix), site_map)
        full_group.append(entry)
        if round(np.linalg.det(matrix)) == 1:
            rotations.append(entry)
assert len(full_group) == 48 and len(rotations) == 24


def move(site_map, arrangement):
    return frozenset((site_map[a], site_map[b]) for a, b in arrangement)


def move_donors(site_map, donors):
    return tuple(frozenset(site_map[s] for s in kind) for kind in donors)


def orbits(items, group, action):
    left, found = set(items), []
    while left:
        start = next(iter(left))
        orbit = {action(site_map, start) for _, site_map in group}
        found.append(orbit)
        left -= orbit
    return found


# ---------- explicit enumeration ----------
all_placements = list(itertools.permutations(SITES))  # A1 B1 A2 B2 X1 X2
placements = [p for p in all_placements
              if not opposite(p[0], p[1]) and not opposite(p[2], p[3])]


def arrangement_of(p):
    return frozenset(((p[0], p[1]), (p[2], p[3])))


arrangements = {arrangement_of(p) for p in placements}
with_trans_span = {arrangement_of(p) for p in all_placements}


def free_sites(arrangement):
    used = {s for pair in arrangement for s in pair}
    return [s for s in SITES if s not in used]


x_trans_count = sum(opposite(*free_sites(c)) for c in arrangements)
x_cis_count = len(arrangements) - x_trans_count
assert len(placements) == 720 - 2 * 6 * 24 + 6 * 4 * 2
assert x_trans_count == 3 * 2 * 4 and x_cis_count == 12 * 2 * 4

# ---------- road 1: congruence from coordinates, no group theory ----------
TRIPLES = np.array(list(itertools.combinations(range(6), 3)))
RELABEL = [[0, 1, 2, 3, 4, 5], [2, 3, 0, 1, 4, 5],
           [0, 1, 2, 3, 5, 4], [2, 3, 0, 1, 5, 4]]


def donor_vectors(placement, bite_degrees):
    ideal = np.array(placement, dtype=float)
    tilt = math.radians((90.0 - bite_degrees) / 2)
    bent = ideal.copy()
    for a, b in ((0, 1), (2, 3)):
        bent[a] = math.cos(tilt) * ideal[a] + math.sin(tilt) * ideal[b]
        bent[b] = math.cos(tilt) * ideal[b] + math.sin(tilt) * ideal[a]
    return bent


def congruence_keys(placement, bite_degrees):
    vectors = donor_vectors(placement, bite_degrees)
    plain, signed = [], []
    for order in RELABEL:
        v = vectors[order]
        products = tuple(np.round((v @ v.T).ravel(), 7) + 0.0)
        volumes = tuple(np.round(np.linalg.det(v[TRIPLES]), 7) + 0.0)
        plain.append(products)
        signed.append(products + volumes)
    return min(plain), min(signed)


coordinate_counts = {}
for bite in (90.0, 80.0):
    keys = [congruence_keys(p, bite) for p in placements]
    coordinate_counts[bite] = (len({k[0] for k in keys}), len({k[1] for k in keys}))
    if bite == 90.0:
        key_of = {arrangement_of(p): k for p, k in zip(placements, keys)}

# ---------- road 2: orbits and fixed arrangements ----------
geometric = orbits(arrangements, full_group, move)
stereo = orbits(arrangements, rotations, move)
assert len(geometric) == 5 and len(stereo) == 8
assert coordinate_counts[90.0] == (5, 8)
assert coordinate_counts[80.0] == (5, 8)

fixed = defaultdict(set)
class_size = Counter(name for name, _ in full_group)
for name, site_map in full_group:
    fixed[name].add(sum(move(site_map, c) == c for c in arrangements))
hand_fixed = {"E": 120, "C3": 0, "C4": 0, "C2": 4, "C2'": 10,
              "i": 12, "S6": 0, "S4": 0, "sigma_h": 8, "sigma_d": 2}
for name, value in hand_fixed.items():
    assert fixed[name] == {value}, name
proper_sum = sum(hand_fixed[n] * class_size[n] for n in ("E", "C3", "C4", "C2", "C2'"))
total_sum = sum(hand_fixed[n] * class_size[n] for n in hand_fixed)
assert proper_sum == 24 * len(stereo) and total_sum == 48 * len(geometric)


# ---------- patterns of trans pairs, and the chelate links ----------
def donor_sets(arrangement):
    return (frozenset(a for a, _ in arrangement), frozenset(b for _, b in arrangement))


def pattern(arrangement):
    a_sites, b_sites = donor_sets(arrangement)
    flags = (opposite(*free_sites(arrangement)), opposite(*a_sites), opposite(*b_sites))
    names = {(True, True, True): "all trans", (True, False, False): "only X trans",
             (False, True, False): "only A trans", (False, False, True): "only B trans",
             (False, False, False): "all cis"}
    return names[flags]


# one hand-drawn representative of each pattern: (A1,B1),(A2,B2)
drawn = {"all trans": (("+x", "+y"), ("-x", "-y")),
         "only X trans": (("+x", "+y"), ("-y", "-x")),
         "only A trans": (("+z", "-x"), ("-z", "-y")),
         "only B trans": (("-x", "+z"), ("-y", "-z")),
         "all cis": (("+z", "-x"), ("-y", "-z"))}
point_group = {"all trans": ("C2h", {"E": 1, "C2": 1, "i": 1, "sigma_h": 1}),
               "only X trans": ("C2v", {"E": 1, "C2'": 1, "sigma_h": 1, "sigma_d": 1}),
               "only A trans": ("C2", {"E": 1, "C2'": 1}),
               "only B trans": ("C2", {"E": 1, "C2'": 1}),
               "all cis": ("C1", {"E": 1})}
mirror_z = {s: (s[0], s[1], -s[2]) for s in SITES}
links = defaultdict(lambda: defaultdict(set))
for c in arrangements:
    links[pattern(c)][donor_sets(c)].add(c)

rows, covered = {}, set()
for name, chelates in drawn.items():
    rep = frozenset((SITE[a], SITE[b]) for a, b in chelates)
    assert pattern(rep) == name
    size = sum(pattern(c) == name for c in arrangements)
    assert len({key_of[c][0] for c in arrangements if pattern(c) == name}) == 1
    image = move(mirror_z, rep)
    enantiomers = 1 if key_of[image][1] == key_of[rep][1] else 2
    for form in (rep, image):
        covered |= {move(site_map, form) for _, site_map in rotations}
    stabilizer = [(n, g) for n, g in full_group if move(g, rep) == rep]
    assert Counter(n for n, _ in stabilizer) == Counter(point_group[name][1])
    assert size == 48 // len(stabilizer)
    sigma = sum(move(g, rep) == rep for _, g in rotations)
    first = next(iter(rep))
    ab_types = 2 // len({(g[first[0]], g[first[1]]) for _, g in stabilizer})
    x_types = 2 // len({g[free_sites(rep)[0]] for _, g in stabilizer})
    link_numbers = {len(v) for v in links[name].values()}
    assert len(link_numbers) == 1
    linkings = link_numbers.pop()
    # are the linkings of one donor arrangement superposable by rotation?
    one_set = next(iter(links[name].values()))
    distinct = len({key_of[c][1] for c in one_set})
    rows[name] = dict(size=size, m=enantiomers, sigma=sigma, ab=ab_types,
                      x=x_types, linkings=linkings, distinct=distinct)
assert covered == arrangements
assert [r["m"] for r in rows.values()] == [1, 1, 2, 2, 2]
assert [r["linkings"] for r in rows.values()] == [2, 1, 2, 2, 1]
assert [r["distinct"] for r in rows.values()] == [1, 1, 2, 2, 1]
assert [r["ab"] for r in rows.values()] == [1, 1, 1, 1, 2]
assert [r["x"] for r in rows.values()] == [1, 1, 1, 1, 2]

# ---------- what the assumptions do ----------
donor_only = {(frozenset((p[0], p[2])), frozenset((p[1], p[3]))) for p in all_placements}
cut_counts = (len(orbits(donor_only, full_group, move_donors)),
              len(orbits(donor_only, rotations, move_donors)))
span_counts = (len(orbits(with_trans_span, full_group, move)),
               len(orbits(with_trans_span, rotations, move)))
assert cut_counts == (5, 6) and span_counts == (7, 11)

# ---------- worked example: isomer populations at the source temperature ----------
# (freely tumbling molecules, as in a gas or an ideal liquid mixture, with
# equal moments of inertia; not a crystalline precursor)
T = 400.0
kT = constants.k * T / constants.e
weight_sum = sum(r["m"] / r["sigma"] for r in rows.values())
for r in rows.values():
    r["share"] = r["m"] / r["sigma"] / weight_sum
    assert abs(r["share"] - r["size"] / len(arrangements)) < 1e-12


def shares_with_offset(offset_ev):
    w = {n: r["m"] / r["sigma"] for n, r in rows.items()}
    w["all cis"] *= math.exp(-offset_ev / kT)
    total = sum(w.values())
    return {n: value / total for n, value in w.items()}


def lead(offset_ev):
    s = shares_with_offset(offset_ev)
    return s["all cis"] - s["all trans"]


balance = brentq(lead, 0.0, 1.0, xtol=1e-14)
assert abs(balance - kT * math.log(4)) < 1e-10
offset = 0.10
shifted = shares_with_offset(offset)
barriers = (1.0, 1.5)
lifetimes = [constants.h / (constants.k * T) * math.exp(b / kT) for b in barriers]

# ---------- printed numbers ----------
print(f"labelled placements, cis chelates: {len(placements)}")
print(f"arrangements: {len(arrangements)} (X trans {x_trans_count}, X cis {x_cis_count})")
print(f"geometric isomers: {len(geometric)}")
print(f"stereoisomers: {len(stereo)}")
print(f"from coordinates, bite 90 deg: {coordinate_counts[90.0]}")
print(f"from coordinates, bite 80 deg: {coordinate_counts[80.0]}")
print("class: operations, arrangements fixed by each")
for name in hand_fixed:
    print(f"  {name}: {class_size[name]}, {next(iter(fixed[name]))}")
print(f"sum over rotations: {proper_sum}; over all operations: {total_sum}")
print("representatives (A1,B1),(A2,B2):")
for name, chelates in drawn.items():
    print(f"  {name}: " + " ".join(f"({a},{b})" for a, b in chelates))
print("pattern: group, arrangements, enantiomers m, sigma")
for name, r in rows.items():
    print(f"  {name}: {point_group[name][0]}, {r['size']}, {r['m']}, {r['sigma']}")
print("pattern: linkings, rotationally distinct, AB types, X types")
for name, r in rows.items():
    print(f"  {name}: {r['linkings']}, {r['distinct']}, {r['ab']}, {r['x']}")
print(f"links cut (geometric, stereo): {cut_counts}")
print(f"trans-spanning allowed, donor sites and links only (geometric, stereo): {span_counts}")
print(f"source temperature: {T:.0f} K, kT = {kT:.5f} eV")
print(f"population: equal energies | all cis raised by {offset:.2f} eV")
for name, r in rows.items():
    print(f"  {name}: {100 * r['share']:.1f} % | {100 * shifted[name]:.1f} %")
print(f"offset cancelling the all-cis lead over all trans: {balance:.4f} eV")
for barrier, life in zip(barriers, lifetimes):
    print(f"lifetime along one exchange path, barrier {barrier:.1f} eV: {life:.2e} s")
print("success")
```

It prints:

```
labelled placements, cis chelates: 480
arrangements: 120 (X trans 24, X cis 96)
geometric isomers: 5
stereoisomers: 8
from coordinates, bite 90 deg: (5, 8)
from coordinates, bite 80 deg: (5, 8)
class: operations, arrangements fixed by each
  E: 1, 120
  C3: 8, 0
  C4: 6, 0
  C2: 3, 4
  C2': 6, 10
  i: 1, 12
  S6: 8, 0
  S4: 6, 0
  sigma_h: 3, 8
  sigma_d: 6, 2
sum over rotations: 192; over all operations: 240
representatives (A1,B1),(A2,B2):
  all trans: (+x,+y) (-x,-y)
  only X trans: (+x,+y) (-y,-x)
  only A trans: (+z,-x) (-z,-y)
  only B trans: (-x,+z) (-y,-z)
  all cis: (+z,-x) (-y,-z)
pattern: group, arrangements, enantiomers m, sigma
  all trans: C2h, 12, 1, 2
  only X trans: C2v, 12, 1, 2
  only A trans: C2, 24, 2, 2
  only B trans: C2, 24, 2, 2
  all cis: C1, 48, 2, 1
pattern: linkings, rotationally distinct, AB types, X types
  all trans: 2, 1, 1, 1
  only X trans: 1, 1, 1, 1
  only A trans: 2, 2, 1, 1
  only B trans: 2, 2, 1, 1
  all cis: 1, 1, 2, 2
links cut (geometric, stereo): (5, 6)
trans-spanning allowed, donor sites and links only (geometric, stereo): (7, 11)
source temperature: 400 K, kT = 0.03447 eV
population: equal energies | all cis raised by 0.10 eV
  all trans: 10.0 % | 16.1 %
  only X trans: 10.0 % | 16.1 %
  only A trans: 20.0 % | 32.2 %
  only B trans: 20.0 % | 32.2 %
  all cis: 40.0 % | 3.5 %
offset cancelling the all-cis lead over all trans: 0.0478 eV
lifetime along one exchange path, barrier 1.0 eV: 4.77e-01 s
lifetime along one exchange path, barrier 1.5 eV: 9.51e+05 s
success
```
